**Shirley's Floquet matrix: odd resonances and block convergence**

The program treats a two-level system with splitting `w0`, driven by `rabi*cos(t)` in units where the drive frequency is 1; `N` is the number of absorbed photons and `K` the number of extra photon blocks on each side. It locates odd resonances as gap minima, where the averaged transition probability is 1/2. It asserts that the full matrix, built from Fourier integrals of H(t), splits into two chains, and that the quasienergies agree with direct integration over one period. It also asserts the weak-drive gaps and shifts, the two-photon true crossing, and the link between gap slope and averaged probability. For truncation it asserts the exact error identity, the residual bound, the error ratios and the decay of the outer amplitudes. At `rabi = 1` the output puts the three-photon resonance at `w0` = 2.6097 with gap 0.0654. The position error falls from 0.14 with 4 blocks to below 1e-8 with 12. The last table shows how the required window follows the turning point as the drive grows to `rabi = 40`.

## Check in Python

```python
"""Shirley's Floquet matrix for a strongly driven two-level system.

Result under test: N-photon resonances with N odd are avoided crossings of a
tridiagonal Floquet chain; the minimum of the gap over w0 is the point where
the averaged transition probability is 1/2; truncation errors fall faster
than exponentially beyond a turning point.

Symbols (frequencies in units of the drive frequency w, so w = 1):
  w0    level splitting; states a (-w0/2) and b (+w0/2)
  rabi  drive strength: H(t)/hbar has off-diagonal element rabi*cos(t)
  n     photon block (Fourier) index; block n adds the energy n
  N     number of absorbed photons; K extra blocks kept on either side
  gap   distance of the two chain eigenvalues around -N/2
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import j0


def chain(w0, rabi, N, K, first_sign=-1):
    """Chain with (a, n even), (b, n odd); first_sign=+1 gives the other one."""
    n = np.arange(-N - K, K + 1)
    parity = np.where(n % 2 == 0, 1.0, -1.0)
    level_sign = first_sign * parity
    hop = np.full(len(n) - 1, rabi / 2)
    H = np.diag(n + level_sign * w0 / 2) + np.diag(hop, 1) + np.diag(hop, -1)
    return H, level_sign


def middle_pair(w0, rabi, N, K=25):
    """Gap, its slope in w0, upper eigenvalue and its eigenvector."""
    H, level_sign = chain(w0, rabi, N, K)
    E, V = np.linalg.eigh(H)
    i = len(E) // 2
    slope = np.sum(level_sign * V[:, i] ** 2)
    return E[i] - E[i - 1], slope, E[i], V[:, i]


def locate(rabi, N, K=25):
    """Resonant w0 and minimum gap."""
    w0 = brentq(lambda x: middle_pair(x, rabi, N, K)[1], N - 1, N,
                xtol=1e-14, rtol=1e-14)
    return w0, middle_pair(w0, rabi, N, K)[0]


STEPS = 32


def propagators(w0, rabi):
    """U(t,0) on a grid over one period, by direct integration."""
    def rhs(t, y):
        c = rabi * math.cos(t)
        H = np.array([[-w0 / 2, c], [c, w0 / 2]])
        return (-1j * H @ y.reshape(2, 2)).ravel()
    grid = np.linspace(0, 2 * np.pi, STEPS + 1)
    sol = solve_ivp(rhs, (0, grid[-1]), np.eye(2, dtype=complex).ravel(),
                    method="DOP853", t_eval=grid, rtol=1e-12, atol=1e-13)
    return sol.y.T.reshape(-1, 2, 2)


def averaged_probability(w0, rabi, periods=400):
    """Average of |<b|U(t0+t,t0)|a>|^2 over t0 and long t (smooth window)."""
    U = propagators(w0, rabi)
    powers = [np.eye(2, dtype=complex)]
    for _ in range(periods):
        powers.append(U[-1] @ powers[-1])
    F = (U[None, :STEPS] @ np.array(powers)[:, None]).reshape(-1, 2, 2)
    length = periods * STEPS
    window = np.sin(np.pi * (np.arange(length) + 0.5) / length) ** 2
    window /= window.sum()
    total = 0.0
    for i in range(STEPS):
        amplitude = F[i:i + length, 1, :] @ F[i, 0, :].conj()
        total += window @ np.abs(amplitude) ** 2
    return total / STEPS


def weak_gap(rabi, N):
    k = (N - 1) // 2
    return rabi ** N / (2 ** (4 * k) * math.factorial(k) ** 2)


def weak_shift(rabi, N):
    return rabi ** 2 / 4 if N == 1 else N * rabi ** 2 / (N ** 2 - 1)


# Full Floquet matrix from Fourier integrals of H(t) splits into two chains
rabi, N = 1.0, 3
w0_test, K_test = 2.3, 6
times = 2 * np.pi * np.arange(64) / 64
H_time = np.array([[[-w0_test / 2, rabi * np.cos(t)],
                    [rabi * np.cos(t), w0_test / 2]] for t in times])
blocks = np.arange(-N - K_test, K_test + 1)
full = np.zeros((2 * len(blocks), 2 * len(blocks)), complex)
for i, n in enumerate(blocks):
    for j, m in enumerate(blocks):
        phase = np.exp(1j * (n - m) * times)
        block = np.mean(phase[:, None, None] * H_time, axis=0)
        full[2*i:2*i+2, 2*j:2*j+2] = block + (n * np.eye(2) if n == m else 0)
two_chains = np.concatenate([np.linalg.eigvalsh(
    chain(w0_test, rabi, N, K_test, s)[0]) for s in (-1, 1)])
assert np.allclose(np.linalg.eigvalsh(full), np.sort(two_chains), atol=1e-11)

# Quasienergies against the eigenphases of the one-period propagator
for w0_q, rabi_q in ((0.7, 1.0), (2.3, 1.0), (2.65, 1.0), (3.0, 10.0)):
    lam = middle_pair(w0_q, rabi_q, 3, 45)[2]
    phases = np.linalg.eigvals(propagators(w0_q, rabi_q)[-1])
    for sign in (1, -1):
        target = np.exp(-2j * np.pi * sign * lam)
        assert np.min(np.abs(phases - target)) < 1e-8

# Weak-drive laws: relative corrections must vanish as rabi^2
for N_w in (1, 3, 5):
    for rabi_w in (0.2, 0.1):
        w0_w, gap_w = locate(rabi_w, N_w)
        assert abs(gap_w / weak_gap(rabi_w, N_w) - 1) < 0.5 * rabi_w ** 2
        shift_ratio = (N_w - w0_w) / weak_shift(rabi_w, N_w)
        assert abs(shift_ratio - 1) < 0.5 * rabi_w ** 2

# Slope of the one-photon gap at w0 = 0
slope_zero = middle_pair(0.0, rabi, 1)[1]
assert abs(slope_zero + j0(2 * rabi)) < 1e-10

# Worked example: model parameters
drive_hz = 1.0e9
length_cm = 1.0e-5
hbar_cgs = const.hbar * 1e7
e_cgs = const.e * const.c * 10
field = hbar_cgs * rabi * 2 * np.pi * drive_hz / (e_cgs * length_cm)
print(f"drive frequency w/2pi = {drive_hz/1e9:.3f} GHz")
print(f"Omega/w = {rabi:.3f}; x_ab = {length_cm*1e7:.1f} nm")
print(f"field amplitude E0 = {field:.4e} statV/cm")
print(f"slope dg/dw0 at w0=0, N=1: {slope_zero:.5f}")
print("N | w0/w, weak-drive w0/w | gap/w, weak-drive gap/w")
resonances = {}
for N_r in (1, 3, 5):
    w0_r, gap_r = locate(rabi, N_r)
    resonances[N_r] = (w0_r, gap_r)
    print(f"{N_r} | {w0_r:.6f}, {N_r-weak_shift(rabi, N_r):.6f}"
          f" | {gap_r:.6e}, {weak_gap(rabi, N_r):.6e}")
    for step in (-0.02, 0.02):
        assert middle_pair(w0_r + step, rabi, N_r)[0] > gap_r

w0_res, gap_res = resonances[3]
print(f"N=3: w0/2pi = {w0_res*drive_hz/1e9:.5f} GHz")
print(f"N=3: gap/2pi = {gap_res*drive_hz/1e6:.4f} MHz")
print(f"N=3: slow period = {1e9/(gap_res*drive_hz):.4f} ns")

# Even resonance: true crossing, propagator equal to the identity
w0_even = brentq(lambda x: middle_pair(x, rabi, 3)[0] - 1,
                 resonances[1][0], w0_res, xtol=1e-13)
U_even = propagators(w0_even, rabi)[-1]
even_defect = np.max(np.abs(U_even - np.eye(2)))
assert even_defect < 1e-8
print(f"two-photon true crossing at w0/w = {w0_even:.6f}")

# Averaged transition probability: propagator against gap slope
print("w0/w | averaged P from slope, from propagation")
for w0_p in (w0_even, w0_res - 0.1, w0_res, w0_res + 0.1):
    from_slope = (1 - middle_pair(w0_p, rabi, 3)[1] ** 2) / 2
    direct = averaged_probability(w0_p, rabi)
    assert abs(from_slope - direct) < 2e-4
    print(f"{w0_p:.6f} | {from_slope:.5f}, {direct:.5f}")

# Exact truncation identity
K_small, K_large = 2, 25
_, _, lam_small, phi = middle_pair(2.5, rabi, N, K_small)
_, _, lam_large, psi = middle_pair(2.5, rabi, N, K_large)
start = K_large - K_small
stop = start + len(phi)
left_side = (lam_large - lam_small) * (phi @ psi[start:stop])
right_side = rabi / 2 * (phi[-1] * psi[stop] + phi[0] * psi[start - 1])
assert abs(left_side - right_side) < 1e-13
assert abs(left_side) > 1e-9

# Convergence of the three-photon resonance with the number of blocks
print("K, blocks | w0 error/w | relative gap error | residual bound/w")
position_error = []
for K in range(7):
    w0_K, gap_K = locate(rabi, N, K)
    _, _, lam_K, phi = middle_pair(w0_K, rabi, N, K)
    bound = rabi / 2 * math.hypot(phi[0], phi[-1])
    reference = np.linalg.eigvalsh(chain(w0_K, rabi, N, 25)[0])
    assert np.min(np.abs(reference - lam_K)) <= bound + 1e-13
    position_error.append(w0_K - w0_res)
    print(f"{K}, {N+1+2*K} | {w0_K-w0_res:.2e} | {gap_K/gap_res-1:.2e}"
          f" | {bound:.2e}")


def detuning(n):
    return n - (-1) ** n * w0_res / 2 + N / 2


print("K -> K+1 | error ratio found, predicted")
for K in (1, 2, 3):
    found = position_error[K + 1] / position_error[K]
    predicted = (rabi / 2) ** 2 / (detuning(K + 1) * detuning(K + 2))
    # neglected terms are of relative order (rabi/2)^2/detuning^2
    assert abs(found / predicted - 1) < 0.15
    print(f"{K} -> {K+1} | {found:.5f}, {predicted:.5f}")

# Rigorous decay of the outer amplitudes at strong drive
rabi_s, K_s = 10.0, 40
_, _, lam_s, psi_s = middle_pair(3.0, rabi_s, N, K_s)
n_s = np.arange(-N - K_s, K_s + 1)
D_s = np.diag(chain(3.0, rabi_s, N, K_s)[0]) - lam_s
first = int(math.ceil(rabi_s + 1.5 + lam_s))
checked = 0
for i in np.where(n_s >= first)[0]:
    if abs(psi_s[i]) > 1e-12:
        limit = rabi_s / 2 / (D_s[i] - rabi_s / 2) * abs(psi_s[i - 1])
        assert abs(psi_s[i]) <= limit * (1 + 1e-3)
        checked += 1
assert checked >= 5

# Blocks needed for a gap error below 1e-8 against the turning point
print("w0/w = 3, gap error below 1e-8 w:")
print("Omega/w | turning point n* | half-width needed | margin/scale")
for rabi_m in (1.0, 5.0, 10.0, 20.0, 40.0):
    def gap_only(K):
        E = np.linalg.eigvalsh(chain(3.0, rabi_m, N, K)[0])
        return E[len(E) // 2] - E[len(E) // 2 - 1]
    reference_gap = gap_only(100)
    errors = np.array([abs(gap_only(K) - reference_gap) for K in range(80)])
    K_needed = int(np.max(np.where(errors > 1e-8)[0])) + 1
    half_width = K_needed + N / 2
    turning = math.sqrt(rabi_m ** 2 + 3.0 ** 2 / 4)
    scale = (rabi_m / 2) ** (1 / 3)
    assert turning < half_width < turning + 8 * scale
    print(f"{rabi_m:.0f} | {turning:.3f} | {half_width:.1f}"
          f" | {(half_width-turning)/scale:.2f}")

print("PASS")
```

Output:

```
drive frequency w/2pi = 1.000 GHz
Omega/w = 1.000; x_ab = 100.0 nm
field amplitude E0 = 1.3795e-03 statV/cm
slope dg/dw0 at w0=0, N=1: -0.22389
N | w0/w, weak-drive w0/w | gap/w, weak-drive gap/w
1 | 0.617623, 0.750000 | 9.094097e-01, 1.000000e+00
3 | 2.609704, 2.625000 | 6.541489e-02, 6.250000e-02
5 | 4.788968, 4.791667 | 9.843626e-04, 9.765625e-04
N=3: w0/2pi = 2.60970 GHz
N=3: gap/2pi = 65.4149 MHz
N=3: slow period = 15.2870 ns
two-photon true crossing at w0/w = 1.123674
w0/w | averaged P from slope, from propagation
1.123674 | 0.43600, 0.43600
2.509704 | 0.28328, 0.28328
2.609704 | 0.50000, 0.50000
2.709704 | 0.26839, 0.26839
K, blocks | w0 error/w | relative gap error | residual bound/w
0, 4 | 1.44e-01 | -4.90e-02 | 4.84e-01
1, 6 | 4.48e-03 | -2.07e-04 | 6.30e-02
2, 8 | 9.16e-05 | 2.11e-05 | 1.48e-02
3, 10 | 9.68e-07 | 3.98e-07 | 1.30e-03
4, 12 | 7.51e-09 | 4.27e-09 | 1.57e-04
5, 14 | 3.93e-11 | 2.72e-11 | 1.01e-05
6, 16 | 1.62e-13 | 1.32e-13 | 8.20e-07
K -> K+1 | error ratio found, predicted
1 -> 2 | 0.02045, 0.01962
2 -> 3 | 0.01056, 0.01027
3 -> 4 | 0.00776, 0.00764
w0/w = 3, gap error below 1e-8 w:
Omega/w | turning point n* | half-width needed | margin/scale
1 | 1.803 | 5.5 | 4.66
5 | 5.220 | 11.5 | 4.63
10 | 10.112 | 20.5 | 6.08
20 | 20.056 | 32.5 | 5.78
40 | 40.028 | 54.5 | 5.33
PASS
```
